Absorption and the reflectivity of a logistic surface

The result and its premises

A laterally uniform, semi-infinite film lies at large positive z, with vacuum at large negative z. An s-polarised wave with wavenumber k = 2π/λ and time dependence exp(−iωt) arrives at grazing angle θ. We define δ and β by writing the relative permittivity as 1 − 2δ(z) + 2iβ(z), and take

δ(z) = δ_s f,  β(z) = β_s f,  f = 1/(1 + exp(−z/a)),

with δ_s > 0. For β_s = 0 and real normal wavevectors k₁ in vacuum and k₂ deep in the film, the reflectivity is

R₀ = [sinh(πa(k₁ − k₂))/sinh(πa(k₁ + k₂))]².  (1)

Here we drop the assumption β_s = 0 and allow 0 < β_s ≪ δ_s, with absorption following the same profile as δ.

Where the assumption enters

Put x = z/a, p = ak₁ = ak sin θ, q = ak₂, p_c² = 2(ak)²δ_s and b = (ak)²β_s. The critical angle, where p = p_c, obeys sin θ_c = √(2δ_s). The electric field satisfies

d²E/dx² + [p² − (p² − q²)f]E = 0,  q² = p² − p_c² + 2ib,

and we choose the root with Re q ≥ 0 and Im q ≥ 0. With y = −exp(−x), E = exp(iqx)w(y) and D = y d/dy, this becomes the hypergeometric equation

D(D − 2iq)w = y(D + A)(D + B)w,  A = i(p − q),  B = −i(p + q).

The solution that is a pure transmitted wave deep in the film is w = ₂F₁(A, B; 1 − 2iq; y). For x → −∞, the large-argument formula for ₂F₁ gives

E → Γ(1 − 2iq){Γ(−2ip)exp(ipx)/[Γ(B)Γ(1 + B)] + Γ(2ip)exp(−ipx)/[Γ(A)Γ(1 + A)]}.

Dividing the reflected coefficient by the incident one and using Γ(1 + t) = tΓ(t) yields

r = [(p − q)/(p + q)] × [Γ(1 + 2ip)/Γ(1 − 2ip)] × [Γ(1 − i(p + q))/Γ(1 + i(p − q))]².  (2)

Equation (2) holds for complex q. Its middle factor has modulus 1, because p is real.

The assumption enters when we form R = |r|². The identity |Γ(1 + it)|² = πt/sinh(πt) turns (2) into (1), but it is an identity for real t, and absorption makes p ± q complex. Without absorption and at or below θ_c, q is zero or imaginary. Each numerator in (2) is then the complex conjugate of its denominator, so R₀ = 1 there.

The first correction

Let q₀ be the value of q at b = 0, and measure the correction by Λ = ln(R/R₀). To first order in q − q₀,

Λ = 2 Re[(q − q₀)L],

where L is ∂(ln r)/∂q at q₀. With ψ the digamma function, (2) gives

L = −2p/p_c² + 2i[ψ(1 + i(p − q₀)) − ψ(1 − i(p + q₀))].

For b ≪ |q₀|², the shift to first order in b is q − q₀ = ib/q₀. There are three cases.

Above θ_c, q₀ is real and the shift is imaginary, so the imaginary part of L contributes:

Λ = (4b/q₀)[g(p + q₀) − g(p − q₀)],  (3)

g(t) = Re ψ(1 + it) − ψ(1) = Σ t²/[n(n² + t²)],

with the sum over n = 1, 2, 3, …. Every term grows with t > 0, so (3), the part of Λ linear in b at a fixed angle, is positive.

Inserting a complex k₂ into (1) and taking the modulus misses this term. The sinh ratio has a real logarithmic derivative at real q₀, so an imaginary shift leaves its modulus unchanged at first order.

Below θ_c, q₀ = iκ with κ = √(p_c² − p²). The shift b/κ is real, and so is L:

Λ = −(4b/κ)[p/p_c² + 2 Im ψ(1 + κ + ip)].  (4)

Since Im ψ(1 + κ + ip) = Σ p/[(n + κ)² + p²] is positive, this is a loss.

At θ_c, q₀ = 0 and the shift is q = (1 + i)√b. The correction is then of order √β_s:

Λ = −4√b [1/p_c + 2 Im ψ(1 + ip_c)].  (5)

Size for a carbon hard-mask surface

Take a = 0.8 nm and λ = 0.154 nm. We model the hard mask with the assumed values δ_s = 6 × 10⁻⁶ and β_s = 10⁻⁸, so the numbers below belong to this model. They give θ_c = 0.198°, p_c = 0.113 and b = 1.07 × 10⁻⁵.

sin θ/sin θ_c | θ (degrees) | R₀ | Λ from (3)–(5) | Λ from (2)
1/2 | 0.0992 | 1 | −0.00200 | −0.00200
1 | 0.198 | 1 | −0.120 | −0.120
2 | 0.397 | 0.00297 | 4.02 × 10⁻⁵ | 4.29 × 10⁻⁵
4 | 0.794 | 3.06 × 10⁻⁵ | 5.67 × 10⁻⁵ | 5.94 × 10⁻⁵
8 | 1.59 | 2.40 × 10⁻⁸ | 5.66 × 10⁻⁵ | 5.94 × 10⁻⁵

The largest correction in the table is at the critical angle, where R falls from 1 to 0.887.

In the last three rows, the two values of Λ differ by a term of higher order. The first factor of (2) has squared modulus p_c⁴(1 + β_s²/δ_s²)/|p + q|⁴, which contributes β_s²/δ_s² = 2.78 × 10⁻⁶ to Λ at second order. This matches the difference in each of those rows to within a tenth.

Finally, suppose a is inferred with (1) from the reflectivity at one angle above θ_c, with δ_s known. To first order, ignoring absorption shifts the inferred width by aΛ/S, where

S = ∂(ln R₀)/∂(ln a) = 2π[(p − q₀)coth(π(p − q₀)) − (p + q₀)coth(π(p + q₀))].

At sin θ/sin θ_c = 4, S = −3.63. With Λ from (2), the inferred width is too small by 1.3 × 10⁻⁵ nm, a fraction 1.6 × 10⁻⁵ of a.